SPIN-PAIRING CORRECTION TO DONOR AND ACCEPTOR LEVELS

Statement

An impurity holds q electrons in a shell of orbital quantum number l. Relative to the average over the whole configuration l^q, the states of spin S have the mean energy

Δ(q,S) = D [⟨S(S+1)⟩ − S(S+1)],
⟨S(S+1)⟩ = 3q(4l+2−q) / [4(4l+1)].

The spin-pairing parameter D is half the separation between the mean singlet and the mean triplet energy of l². For a d shell D = (7/6)(5B/2 + C), with the Racah parameters B and C.

The level at which the impurity changes between q−1 and q electrons is

ε(q) = ε_mf(q) + Δ(q,S_q) − Δ(q−1,S_{q−1}).

If both configurations have their highest spin, the correction is −2(l+1)(q−1)D/(4l+1) up to the half-filled shell, and +2(l+1)(4l+2−q)D/(4l+1) beyond it. Its change of sign between q = 2l+1 and q = 2l+2 is the break in the series of levels.

Conventions and premises

1. ε(q) = E(q) − E(q−1) is an electron energy. It is the Fermi energy at which the two charge states have equal formation energy. The binding energy of the electron is −ε(q), counted from the chosen zero of energy.

2. The mean-field value ε_mf(q) = E_av(q) − E_av(q−1) is built from configuration averages. It contains the host potential and the lattice relaxation.

3. All n = 2l+1 orbitals of the shell have the same one-electron energy and the same radial function. The electrons repel each other through a rotationally invariant pair interaction. Spin-orbit coupling and crystal-field splitting are left out.

4. The Slater integrals of the interaction are written F⁰, F², F⁴, F⁶. The superscript numbers the integral and is not a power. They are taken as equal in the two charge states of an impurity.


PROBLEM 1. The mean of S(S+1)

Show that the average of S(S+1) over all states of l^q is 3q(4l+2−q)/[4(4l+1)].

Solution. The full set of states is invariant under spin rotations, so the averages of S_x², S_y² and S_z² agree, and

⟨S(S+1)⟩ = 3⟨S_z²⟩.

The average can be taken over the determinants formed from the 4l+2 spin orbitals, since they span the same space. In such a determinant S_z is the sum of q values ±1/2, and

⟨S_z²⟩ = q/4 + q(q−1)⟨s_z1 s_z2⟩.

For the pair average, let the first electron occupy a spin orbital with s_z = +1/2. The s_z values of the complete shell add up to zero, so those of the remaining 4l+1 spin orbitals add up to −1/2. The second electron occupies each of them with equal weight, which gives it the mean value −1/[2(4l+1)]. The case s_z = −1/2 follows by reversing all signs. Hence

⟨s_z1 s_z2⟩ = −1/[4(4l+1)].

Insertion gives

⟨S(S+1)⟩ = (3q/4)[1 − (q−1)/(4l+1)] = 3q(4l+2−q)/[4(4l+1)].

The expression vanishes for the empty and for the full shell, and it is unchanged when electrons and holes are exchanged, q → 4l+2−q.


PROBLEM 2. Two electrons: the parameter D

Define

wₖ = (1/2) ∫ P_l(x)² Pₖ(x) dx, taken from −1 to 1,
X = Σ wₖFᵏ, summed over k = 2, 4, …, 2l,

where P denotes the Legendre polynomials. Show that the mean singlet and triplet interaction energies of l² are

E_s = F⁰ + nX/(n+1),
E_t = F⁰ − nX/(n−1),

so that D = (E_s − E_t)/2 = n²X/(n²−1). Evaluate D for d and f shells.

Solution. A singlet has a symmetric orbital function and a triplet an antisymmetric one. There are n(n+1)/2 symmetric and n(n−1)/2 antisymmetric functions. With the pair interaction v, define the direct and the exchanged trace

T = Σ ⟨ab|v|ab⟩,
T′ = Σ ⟨ab|v|ba⟩,

both summed over all orbitals a and b. The projectors on symmetric and antisymmetric functions are (1 ± P₁₂)/2, where P₁₂ exchanges the two electrons. The summed energies of the two classes are therefore (T + T′)/2 and (T − T′)/2. Division by the numbers of functions gives

E_s = (T + T′)/[n(n+1)],
E_t = (T − T′)/[n(n−1)].

To find T, expand v in Legendre polynomials Pₖ(cos ω) of the angle ω between the two position vectors. The summed density of the n orbitals is spherical, and the directional average of Pₖ vanishes for k > 0. What remains is T = n²F⁰.

To find T′, use the addition theorem: the angular part of Σ φ_a*(1)φ_a(2) is (n/4π)P_l(cos ω). The exchanged trace contains the square of this sum, so the directional integral of term k is n²wₖ. The term k = 0 has w₀ = 1/n. Terms with odd k vanish by parity. Terms with k > 2l vanish because P_l² has degree 2l and is then orthogonal to Pₖ. Thus

T′ = nF⁰ + n²X.

Inserting T and T′ gives the stated E_s and E_t. Their difference is

E_s − E_t = nX[1/(n+1) + 1/(n−1)] = 2n²X/(n²−1),

which is 2D.

d shell. In Racah's notation the terms of d² have the energies

³F: A − 8B
³P: A + 7B
¹G: A + 4B + 2C
¹D: A − 3B + 2C
¹S: A + 14B + 7C

Within one spin each term has the weight 2L+1. The triplet mean is A − 7B/2, and the singlet mean is A + 7B/3 + 7C/3. Half the difference is

D = 35B/12 + 7C/6 = (7/6)(5B/2 + C).

f shell. Here n = 7 and D = 49X/48, which reads

D = a₂F² + a₄F⁴ + a₆F⁶,
a₂ = 0.03889, a₄ = 0.02652, a₆ = 0.03399.


PROBLEM 3. Many electrons: the energy of a given spin

Show that the mean energy of all states of spin S in l^q is E_av(q) + D[⟨S(S+1)⟩ − S(S+1)].

Solution. Apply one unitary transformation of the n orbitals to all electrons and leave their spins untouched. This maps the space of all states with given q and S onto itself. The trace of the interaction over that space is therefore unchanged when the interaction is replaced by its average over all such transformations.

The averaged pair interaction commutes with every transformation of this kind. The symmetric orbital pair functions form one irreducible set under these transformations, and the antisymmetric ones form another. By Schur's lemma the averaged interaction is a constant on each set. The traces are preserved, so the constants are E_s and E_t from Problem 2.

The scalar product s₁·s₂ equals −3/4 in a singlet and 1/4 in a triplet. The averaged interaction of electrons 1 and 2 can hence be written

v̄₁₂ = (E_s + 3E_t)/4 − 2D s₁·s₂.

Squaring the total spin gives the sum over pairs

Σ s_i·s_j = [S(S+1) − 3q/4]/2.

The mean energy of the states with spin S is therefore

E(q,S) = K(q) − D S(S+1),

where K(q) collects everything that does not depend on S. Averaging this equation over all states of l^q gives

E_av(q) = K(q) − D⟨S(S+1)⟩.

Elimination of K(q) yields the stated result. For D > 0 the states of higher spin have the lower mean energy.


PROBLEM 4. From total energies to levels

Find the correction δ(q) = Δ(q,S_q) − Δ(q−1,S_{q−1}) when both configurations have their highest spin. Determine its jump at half filling.

Result.

δ(q) = −2(l+1)(q−1)D/(4l+1) for 1 ≤ q ≤ 2l+1,
δ(q) = +2(l+1)(4l+2−q)D/(4l+1) for 2l+2 ≤ q ≤ 4l+2,
δ(2l+2) − δ(2l+1) = 8l(l+1)D/(4l+1).

Solution. By Problem 1, adding the electron number q changes the mean of S(S+1) by

3(4l+3−2q)/[4(4l+1)].

Up to half filling the highest spin is S = q/2. Then S(S+1) grows by (2q+1)/4 when the electron is added. The correction becomes

δ(q) = D{3(4l+3−2q) − (2q+1)(4l+1)}/[4(4l+1)].

The brace equals −8(l+1)(q−1), which gives the first line of the result.

Beyond half filling the highest spin is S = (4l+2−q)/2. Adding the electron lowers S(S+1) by (8l+7−2q)/4, and

δ(q) = D{3(4l+3−2q) + (8l+7−2q)(4l+1)}/[4(4l+1)].

This brace equals 8(l+1)(4l+2−q), which gives the second line.

At q = 2l+1 the correction is −4l(l+1)D/(4l+1). At q = 2l+2 it has the same size and the opposite sign. The difference is the stated jump.

For a d shell the corrections in units of D are

q = 1 to 5: 0, −2/3, −4/3, −2, −8/3
q = 6 to 10: 8/3, 2, 4/3, 2/3, 0

and the jump is 16D/3. For an f shell

δ(q) = −8(q−1)D/13 for q ≤ 7,
δ(q) = +8(14−q)D/13 for q ≥ 8,

and the jump is 96D/13.

The corrections of a complete series with common D add up to zero, because the sum telescopes to the difference between the full and the empty shell, where Δ vanishes. The correction thus redistributes the levels about their mean-field values without shifting their mean.


PROBLEM 5. Half filling checked by counting pairs

The mean over a spin is the energy of the lowest term if that spin has a single term. Show that this holds for the highest spin at q = 2l, 2l+1 and 2l+2. Then compute the change of the level between q = 2l+1 and q = 2l+2 of one impurity without using Problems 3 and 4, and compare.

Solution. Put as many electrons as possible in spin-up orbitals.

q = 2l+1: every orbital holds one spin-up electron. There is one orbital state, with L = 0.

q = 2l: one orbital is empty. The n choices have M_L running from −l to l once, which is a single term with L = l.

q = 2l+2: the spin-up set is full and one spin-down electron is added. Again M_L runs from −l to l once, and there is a single term with L = l.

The interaction energies follow by counting. Two spin-up electrons form a triplet pair, with mean energy E_t. A spin-down electron meets the full spin-up set with the energy T/n = nF⁰. Therefore

W(2l) = (n−1)(n−2)E_t/2,
W(2l+1) = n(n−1)E_t/2,
W(2l+2) = n(n−1)E_t/2 + nF⁰.

One-electron energies at a fixed impurity cancel in the second difference. The level rises by

W(2l+2) − 2W(2l+1) + W(2l) = nF⁰ − (n−1)E_t = F⁰ + nX.

Now take the route through the configuration average. The mean pair energy over all states of l² is

U = [(n+1)E_s + 3(n−1)E_t]/[2(2n−1)] = F⁰ − nX/(2n−1).

In a configuration average each of the q(q−1)/2 electron pairs contributes U, so the mean-field level of a fixed impurity rises by U per added electron. The jump from Problem 4, written with n and X, is

8l(l+1)D/(4l+1) = 2n²X/(2n−1).

The sum of both parts is F⁰ + nX, in agreement with the count. Within the stated premises the spin-pairing formula therefore gives the levels of the lowest terms at q = 2l+1 and q = 2l+2, with no further term splitting to add.


PROBLEM 6. The 4f zigzag at Eu, Gd and Tb

Rare-earth impurities replace the trivalent cation of a model nitride semiconductor. The impurity in the 3+ state is then neutral. Two pairs of levels are compared:

Acceptor levels (0/−): Eu²⁺ (4f⁷, q = 7) and Gd²⁺ (taken as 4f⁸, q = 8).
Donor levels (+/0): Gd³⁺ (4f⁷, q = 7) and Tb³⁺ (4f⁸, q = 8).

The following parameters are assumed. For the donor pair F² = 11 eV, F⁴ = 7 eV and F⁶ = 5 eV. For the acceptor pair all three are multiplied by 0.9. In both pairs the mean-field binding energy rises by g = 0.6 eV from one element to the next at equal ionic charge. Within a pair the Slater integrals are common to both elements. Find the change of the 4f binding energy in each pair.

Result. The binding energy falls by 96D/13 − g. In the model this is 4.61 eV from Eu²⁺ to Gd²⁺, and 5.18 eV from Gd³⁺ to Tb³⁺.

Solution. Problem 2 gives

D = 0.783 eV for the donor pair,
D = 0.705 eV for the acceptor pair.

By Problem 4 the level correction is −48D/13 at q = 7 and +48D/13 at q = 8. The binding energy is −ε and changes with the opposite sign:

Eu²⁺, q = 7: binding raised by 2.60 eV
Gd²⁺, q = 8: binding lowered by 2.60 eV
Gd³⁺, q = 7: binding raised by 2.89 eV
Tb³⁺, q = 8: binding lowered by 2.89 eV

The spin-pairing part of the fall is thus 5.21 eV for the acceptor pair and 5.78 eV for the donor pair. The mean-field rise g acts against it. Subtracting g gives the stated results, and both are positive: the binding energy falls although the mean-field part grows.

The zigzag follows by extending the same D and g to the neighbouring elements and using spin means. On either side of the break, Problem 4 gives a rise of the binding energy by g + 8D/13 per element. This is 1.03 eV for the acceptor series and 1.08 eV for the donor series. The two branches are parallel straight lines. At q = 8 the continued first branch lies above the second by

(96D/13 − g) + (g + 8D/13) = 8D,

which amounts to 5.64 eV and 6.27 eV. The mean-field step g has dropped out, so the displacement of the branches measures D alone.


PROBLEM 7. Consequence for the levels in the gap

In the model semiconductor the Eu acceptor level is assumed to lie 0.5 eV below the conduction-band minimum, and the Tb donor level is assumed to lie 0.5 eV above the valence-band maximum. The gap is wider than either distance. Where are the two 4f levels of Gd?

Result. The Gd acceptor level lies 4.11 eV above the conduction-band minimum. The Gd donor level lies 4.68 eV below the valence-band maximum. Neither is in the gap.

Solution. A fall in binding energy is an equal rise of the level. From Eu to Gd the acceptor level rises by the first result of Problem 6. Subtracting the distance of the Eu level from the band edge gives the height of the Gd level above that edge.

From Gd to Tb the donor level rises by the second result of Problem 6. The Gd donor level is therefore lower than that of Tb by this amount, and subtracting the distance of the Tb level from the valence-band maximum gives its depth below that edge.

The charge state with q electrons has the lower formation energy when the Fermi energy lies above ε(q). For a Fermi energy between the Eu acceptor level and the conduction-band minimum, Eu is stable as Eu²⁺. For a Fermi energy between the valence-band maximum and the Tb donor level, Tb is stable as Tb⁴⁺. For Gd, every Fermi energy in the gap lies below the acceptor level and above the donor level. Among the 4f configurations considered, Gd therefore stays in the neutral state Gd³⁺ with its half-filled shell.